# The Cowley–Sze pinning factor for uniform interface-state density: test program

```python
"""Result under test: the barrier B of a metal / thin layer / n-semiconductor
contact with uniform interface-state density D obeys
    B = S (W_M - X) + (1 - S) P,   S = 1 / (1 + q^2 D d / epsilon)
when semiconductor space charge is neglected.
W_M metal work function, X electron affinity, P depth of the neutrality level
below the conduction edge, d layer thickness, epsilon layer permittivity.
Energies are in eV and lengths in m inside the program; D is per eV per m^2.
Energies of interface states are measured from the valence edge.
"""
import numpy as np
from scipy.constants import e as q, epsilon_0, hbar, h, k, m_e, pi
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# Rough typical or assumed inputs
work_gold, affinity, gap, depth_neutral = 5.1, 4.1, 3.4, 0.7
density = 2e13 * 1e4
thickness = 0.5e-9
eps_layer, eps_semi = 3 * epsilon_0, 9 * epsilon_0
mass = 0.2 * m_e
doping = 1e16 * 1e6
temperature, hot_temperature = 300.0, 500.0
reverse_field = 1.5e8
kT, kT_hot = k * temperature / q, k * hot_temperature / q
neutral_level = gap - depth_neutral


def ratio_formula(dens, layer=thickness):
    dens_per_joule = dens / q
    return q**2 * dens_per_joule * layer / eps_layer


def slope_formula(dens, layer=thickness):
    return 1 / (1 + ratio_formula(dens, layer))


def barrier_formula(work, dens=density, chi=affinity, depth=depth_neutral):
    s = slope_formula(dens)
    return s * (work - chi) + (1 - s) * depth


def midpoints(low, high, count):
    step = (high - low) / count
    return low + step * (np.arange(count) + 0.5), step


below, step_below = midpoints(0.0, neutral_level, 27000)
above, step_above = midpoints(neutral_level, gap, 7000)


def state_charge(barrier, profile, thermal=kT):
    """Charge per area (C/m^2) from occupation of every interface state."""
    fermi = gap - barrier
    empty = np.sum(profile(below) * expit((below - fermi) / thermal))
    filled = np.sum(profile(above) * expit((fermi - above) / thermal))
    return q * (empty * step_below - filled * step_above)


def poisson(sheet, far_charge=0.0, vacuum=0.0, layer=thickness):
    """Node potentials; metal grounded, uncharged slab behind the interface."""
    widths, eps = [], []
    if vacuum > 0:
        widths += [vacuum / 5] * 5
        eps += [epsilon_0] * 5
    widths += [layer / 20] * 20
    eps += [eps_layer] * 20
    interface = len(widths) - 1
    widths += [1e-9] * 10
    eps += [eps_semi] * 10
    link = np.array(eps) / np.array(widths)
    matrix = np.diag(link + np.append(link[1:], 0.0))
    matrix -= np.diag(link[1:], 1) + np.diag(link[1:], -1)
    charge = np.zeros(len(link))
    charge[interface] = sheet
    charge[-1] += far_charge
    return np.linalg.solve(matrix, charge), interface


def uniform(dens):
    return lambda energy: dens + 0 * energy


def solve_barrier(work, profile=uniform(density), space=None, fixed=0.0,
                  vacuum=0.0, layer=thickness):
    """Self-consistent barrier; space(B) is the semiconductor charge."""
    def mismatch(barrier):
        far = space(barrier) if space else 0.0
        sheet = state_charge(barrier, profile) + fixed
        potential, node = poisson(sheet, far, vacuum, layer)
        return work - affinity - barrier - potential[node]
    return brentq(mismatch, 0.02, 3.2, xtol=1e-13)


# Main result: slope and barrier for four decades of state density
for dens in (1e15, 1e16, 1e17, density, 1e18, 1e19):
    low = solve_barrier(4.7, uniform(dens))
    high = solve_barrier(5.5, uniform(dens))
    assert abs((high - low) / 0.8 - slope_formula(dens)) < 1e-6
    assert abs(high - barrier_formula(5.5, dens)) < 1e-6
slope = slope_formula(density)
barrier = solve_barrier(work_gold)
assert abs(barrier - barrier_formula(work_gold)) < 1e-7
half_density = eps_layer / (q * thickness)
half_slope = (solve_barrier(5.5, uniform(half_density))
              - solve_barrier(4.7, uniform(half_density))) / 0.8
assert abs(half_slope - 0.5) < 1e-6
charge = state_charge(barrier, uniform(density))
potential, node = poisson(charge)
assert np.ptp(potential[node:]) < 1e-10
drop = potential[node]
layer_field = drop / thickness


# Thermal band-edge terms, tested where they are large enough to see
def edge_term(bar, thermal):
    return thermal * (np.log1p(np.exp(-bar / thermal))
                      - np.log1p(np.exp(-(gap - bar) / thermal)))


test_charge = state_charge(0.1, uniform(density), kT_hot)
test_formula = q * density * (0.1 - depth_neutral + edge_term(0.1, kT_hot))
assert edge_term(0.1, kT_hot) > 1e-3
assert abs(test_charge / test_formula - 1) < 1e-6


# A density that varies with energy makes the slope depend on the metal
def curved(energy):
    return density * (1 + 4 * (energy - neutral_level)**2)


curved_slopes = []
for work in (5.1, 5.6):
    local = (solve_barrier(work + 0.01, curved)
             - solve_barrier(work - 0.01, curved)) / 0.02
    at_fermi = curved(gap - solve_barrier(work, curved))
    # thermal smearing of the curved density changes the slope by about 0.002
    assert abs(local - slope_formula(at_fermi)) < 4e-3
    curved_slopes.append(local)
assert curved_slopes[0] - curved_slopes[1] > 0.03

# Depletion charge with mobile electrons (Boltzmann statistics)
states_band = 2 * (2 * pi * mass * k * temperature / h**2)**1.5


def depletion_charge(bar, donors=doping):
    bulk_gap = kT * np.log(states_band / donors)
    y = (bar - bulk_gap) / kT
    debye = np.sqrt(eps_semi * kT / (q * donors))
    root = np.sqrt(2 * max(y - 1 + np.exp(-y), 0.0))
    return np.sign(y) * eps_semi * kT / debye * root


bulk_depth = kT * np.log(states_band / doping)
bend = (barrier - bulk_depth) / kT


def reached(_, state):
    return state[0] - bend


reached.terminal = True
path = solve_ivp(lambda _, s: [s[1], 1 - np.exp(-s[0])], (0, 80),
                 [1e-4, 1e-4], events=reached, rtol=1e-9, atol=1e-12)
debye_length = np.sqrt(eps_semi * kT / (q * doping))
integrated = eps_semi * kT / debye_length * path.y_events[0][0][1]
assert abs(integrated / depletion_charge(barrier) - 1) < 1e-5

full_barrier = solve_barrier(work_gold, space=depletion_charge)
space_charge = depletion_charge(full_barrier)
width = space_charge / (q * doping)
shift = full_barrier - barrier
shift_formula = -slope * thickness * space_charge / eps_layer
assert abs(shift - shift_formula) < 1e-7
full_slope = (solve_barrier(work_gold + 0.02, space=depletion_charge)
              - solve_barrier(work_gold - 0.02, space=depletion_charge)) / 0.04
series_term = thickness * eps_semi / (eps_layer * width)
full_slope_formula = 1 / (1 + ratio_formula(density) + series_term)
assert abs(full_slope - full_slope_formula) < 1e-5
dense_barrier = solve_barrier(
    work_gold, space=lambda b: depletion_charge(b, 1e17 * 1e6))

# Reverse bias, with interface states still in equilibrium with the metal
reverse_barrier = solve_barrier(
    work_gold, space=lambda b: eps_semi * reverse_field)
reverse_shift = -slope * thickness * eps_semi * reverse_field / eps_layer
assert abs(reverse_barrier - barrier - reverse_shift) < 1e-7
reverse_layer_field = (work_gold - affinity - reverse_barrier) / thickness


# Image-force lowering for a semiconductor directly on a conducting plane.
# With the layer of this example the classical profile has no interior
# maximum at either field, so the values do not apply to that contact.
def image_lowering(field):
    def depth_at(log_x):
        x = np.exp(log_x)
        return q / (16 * pi * eps_semi * x) + field * x
    found = minimize_scalar(depth_at, bounds=(np.log(1e-11), np.log(1e-6)),
                            method="bounded", options={"xatol": 1e-9})
    closed = np.sqrt(q * field / (4 * pi * eps_semi))
    assert abs(found.fun / closed - 1) < 1e-6
    return found.fun


zero_field = space_charge / eps_semi
image_zero = image_lowering(zero_field)
image_reverse = image_lowering(reverse_field)


# Tunnelling exponents (WKB) by quadrature over the barrier shape
def wkb(height, length, power, m):
    scale = 2 * np.sqrt(2 * m * q * height) / hbar * length
    return scale * quad(lambda u: (1 - u)**(power / 2), 0, 1)[0]


para_height = full_barrier - bulk_depth
para_width = np.sqrt(2 * eps_semi * para_height / (q * doping))
tunnel_energy = para_height / wkb(para_height, para_width, 2, mass)
closed_energy = hbar / 2 * np.sqrt(doping / (mass * eps_semi))
assert abs(tunnel_energy / closed_energy - 1) < 1e-6
tri_length = reverse_barrier / reverse_field
tri_exponent = wkb(reverse_barrier, tri_length, 1, mass)
tri_closed = (4 * np.sqrt(2 * mass) * (q * reverse_barrier)**1.5
              / (3 * q * hbar * reverse_field))
assert abs(tri_exponent / tri_closed - 1) < 1e-6
tri_heavy = wkb(reverse_barrier, tri_length, 1, 1.1 * mass)

# Screening charge displaced into the metal, or out into the layer
centroid = 0.05e-9
inward = (solve_barrier(5.5, vacuum=centroid)
          - solve_barrier(4.7, vacuum=centroid)) / 0.8
inward_formula = 1 / (1 + q * density * (thickness / eps_layer
                                        + centroid / epsilon_0))
assert abs(inward - inward_formula) < 1e-6
outward = (solve_barrier(5.5, layer=thickness - centroid)
           - solve_barrier(4.7, layer=thickness - centroid)) / 0.8
assert abs(outward - slope_formula(density, thickness - centroid)) < 1e-6

# Uncompensated polarization charge of a polar face (negative sign taken)
polar = -0.03
polar_barrier = solve_barrier(work_gold, fixed=polar)
polar_slope = (solve_barrier(5.3, fixed=polar)
               - solve_barrier(4.9, fixed=polar)) / 0.4
assert abs(polar_slope - slope) < 1e-6
assert abs(polar_barrier - barrier + slope * thickness * polar
           / eps_layer) < 1e-6

# Assumed lowering of the conduction edge on heating
edge = 0.05
edge_fixed_depth = barrier_formula(work_gold, chi=affinity + edge) - barrier
edge_fixed_level = barrier_formula(work_gold, chi=affinity + edge,
                                   depth=depth_neutral - edge) - barrier

per_cm2 = 1e-4 / q
to_MV_cm = 1e-8
print("INPUTS (rough or assumed)")
print(f"gold work function {work_gold:.1f} eV, affinity {affinity:.1f} eV")
print(f"gap {gap:.1f} eV, neutrality depth {depth_neutral:.1f} eV")
print(f"state density D {density*1e-4:.1e} /(eV cm2)")
print(f"layer thickness {thickness*1e9:.2f} nm")
print(f"relative permittivity: layer {eps_layer/epsilon_0:.1f}, "
      f"semiconductor {eps_semi/epsilon_0:.1f}")
print(f"doping {doping*1e-6:.1e} /cm3, mass {mass/m_e:.2f} m_e")
print(f"temperature {temperature:.0f} K, kT {kT*1e3:.2f} meV")
print("MAIN RESULT")
print(f"state capacitance q^2 D {q*density*100:.3f} uF/cm2")
print(f"layer capacitance {eps_layer/thickness*100:.3f} uF/cm2")
print(f"ratio a = q^2 D d/epsilon {ratio_formula(density):.4f}")
print(f"pinning factor S {slope:.4f}")
print(f"Schottky-Mott barrier {work_gold-affinity:.3f} eV")
print(f"barrier B, self-consistent {barrier:.4f} eV")
print(f"barrier B, formula {barrier_formula(work_gold):.4f} eV")
print(f"state charge {charge*100:.4f} uC/cm2")
print(f"state charge / q {charge*per_cm2:.3e} /cm2")
print(f"layer drop {drop:.4f} V, field {layer_field*to_MV_cm:.3f} MV/cm")
print(f"D for S = 1/2: {half_density*1e-4:.3e} /(eV cm2)")
for work in (4.6, 5.6):
    print(f"B at work function {work:.1f} eV: {solve_barrier(work):.4f} eV")
for dens in (1e12, 1e13, 1e14, 1e15):
    print(f"S at D = {dens:.0e} /(eV cm2): {slope_formula(dens*1e4):.4f}")
print(f"varying D, local slope at 5.1 eV {curved_slopes[0]:.3f}, "
      f"at 5.6 eV {curved_slopes[1]:.3f}")
print("NEGLECTED EFFECTS")
print(f"Fermi depth in bulk {bulk_depth:.3f} eV, "
      f"doping/N_C {doping/states_band:.4f}")
print(f"depletion width {width*1e9:.1f} nm")
print(f"depletion charge / q {space_charge*per_cm2:.3e} /cm2")
print(f"barrier shift by depletion {shift*1e3:.2f} meV")
print(f"slope with depletion {full_slope:.4f}")
print(f"barrier shift at doping 1e17 /cm3 "
      f"{(dense_barrier-barrier)*1e3:.2f} meV")
print(f"zero-bias surface field {zero_field*to_MV_cm:.4f} MV/cm")
print(f"image lowering at zero-bias field, no layer {image_zero*1e3:.1f} meV")
print(f"tunnelling energy E00 {tunnel_energy*1e3:.2f} meV")
print(f"reverse surface field {reverse_field*to_MV_cm:.2f} MV/cm")
print(f"  barrier {reverse_barrier:.4f} eV, "
      f"shift {(reverse_barrier-barrier)*1e3:.1f} meV")
print(f"  layer field {reverse_layer_field*to_MV_cm:.2f} MV/cm")
print(f"  image lowering at this field, no layer {image_reverse*1e3:.1f} meV")
print(f"  WKB exponent {tri_exponent:.2f}, mass +10 %: {tri_heavy:.2f}")
print(f"  thermal exponent B/kT {reverse_barrier/kT:.2f}")
print(f"screening charge displaced by {centroid*1e9:.2f} nm")
print(f"  S if into metal {inward:.4f}, if into layer {outward:.4f}")
print(f"polar face, sheet charge {polar*100:.1f} uC/cm2")
print(f"  barrier {polar_barrier:.4f} eV, slope {polar_slope:.4f}")
print(f"band-edge term at {hot_temperature:.0f} K "
      f"{edge_term(barrier, kT_hot):.1e} eV")
print(f"conduction edge lowered by {edge*1e3:.0f} meV (assumed, hot)")
print(f"  B shift, neutrality depth fixed {edge_fixed_depth*1e3:.1f} meV")
print(f"  B shift, neutrality level fixed {edge_fixed_level*1e3:.1f} meV")
print("no test failed")
```

It prints:

```
INPUTS (rough or assumed)
gold work function 5.1 eV, affinity 4.1 eV
gap 3.4 eV, neutrality depth 0.7 eV
state density D 2.0e+13 /(eV cm2)
layer thickness 0.50 nm
relative permittivity: layer 3.0, semiconductor 9.0
doping 1.0e+16 /cm3, mass 0.20 m_e
temperature 300 K, kT 25.85 meV
MAIN RESULT
state capacitance q^2 D 3.204 uF/cm2
layer capacitance 5.313 uF/cm2
ratio a = q^2 D d/epsilon 0.6032
pinning factor S 0.6238
Schottky-Mott barrier 1.000 eV
barrier B, self-consistent 0.8871 eV
barrier B, formula 0.8871 eV
state charge 0.5996 uC/cm2
state charge / q 3.743e+12 /cm2
layer drop 0.1129 V, field 2.257 MV/cm
D for S = 1/2: 3.316e+13 /(eV cm2)
B at work function 4.6 eV: 0.5752 eV
B at work function 5.6 eV: 1.1990 eV
S at D = 1e+12 /(eV cm2): 0.9707
S at D = 1e+13 /(eV cm2): 0.7683
S at D = 1e+14 /(eV cm2): 0.2490
S at D = 1e+15 /(eV cm2): 0.0321
varying D, local slope at 5.1 eV 0.592, at 5.6 eV 0.476
NEGLECTED EFFECTS
Fermi depth in bulk 0.140 eV, doping/N_C 0.0045
depletion width 266.9 nm
depletion charge / q 2.669e+11 /cm2
barrier shift by depletion -5.02 meV
slope with depletion 0.6216
barrier shift at doping 1e17 /cm3 -16.40 meV
zero-bias surface field 0.0537 MV/cm
image lowering at zero-bias field, no layer 29.3 meV
tunnelling energy E00 1.38 meV
reverse surface field 1.50 MV/cm
  barrier 0.7468 eV, shift -140.3 meV
  layer field 5.06 MV/cm
  image lowering at this field, no layer 154.9 meV
  WKB exponent 13.14, mass +10 %: 13.78
  thermal exponent B/kT 28.89
screening charge displaced by 0.05 nm
  S if into metal 0.5605, if into layer 0.6481
polar face, sheet charge -3.0 uC/cm2
  barrier 1.2394 eV, slope 0.6238
band-edge term at 500 K 4.9e-11 eV
conduction edge lowered by 50 meV (assumed, hot)
  B shift, neutrality depth fixed -31.2 meV
  B shift, neutrality level fixed -50.0 meV
no test failed
```
